# Stage two between two voltage plateaus in mean-field lithiated graphite: a numerical check

```python
"""Two-sublattice mean-field model of lithium in graphite.
Result under test: in-plane attraction a and gallery repulsion b give, at low
temperature, two voltage plateaus separated by stage two (one gallery full,
the next empty).  Free energy per pair of sites, one in each gallery:
  G = eps(x1+x2) - a/2 (x1^2+x2^2) + b x1 x2 + kT [s(x1)+s(x2)],
  s(y) = y ln y + (1-y) ln(1-y);  x1, x2 = fillings, x = (x1+x2)/2 in Li_xC6.
Energies in meV; chemical potential mu relative to Li metal; V = -mu/e in mV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import ConvexHull
from scipy.special import expit, xlogy

EPS, A, B = -20.0, 200.0, 40.0
KB = const.k / const.e * 1e3          # meV/K
T_ROOM = 298.15
KT = KB * T_ROOM


def entropy_term(y):
    return xlogy(y, y) + xlogy(1 - y, 1 - y)


def free_energy(x1, x2, kT, a=A, b=B):
    return (EPS * (x1 + x2) - a / 2 * (x1**2 + x2**2) + b * x1 * x2
            + kT * (entropy_term(x1) + entropy_term(x2)))


def chem_pot(x_own, x_other, kT):
    return EPS - A * x_own + B * x_other + kT * np.log(x_own / (1 - x_own))


# Chemical potential against a numerical derivative of the free energy.
h = 1e-5
slope = (free_energy(0.3 + h, 0.8, KT) - free_energy(0.3 - h, 0.8, KT)) / (2*h)
assert abs(slope - chem_pot(0.3, 0.8, KT)) < 1e-4

# Unbiased phase search: convex hull of G over all pairs of fillings.
grid = expit(np.linspace(-10, 10, 801))
ia, ib = np.triu_indices(len(grid))
G1, G2 = grid[ia], grid[ib]


def hull_plateaus(kT, a=A, b=B):
    """Long tie lines (x_left, x_right, mu) and fillings on the lower hull."""
    centre = EPS - a / 2 + b / 2
    total = G1 + G2
    y = free_energy(G1, G2, kT, a, b) - centre * total
    hull = ConvexHull(np.column_stack([total / 2, y]))
    edges = hull.simplices[hull.equations[:, 1] < 0]
    ties = []
    for i, j in edges:
        if total[i] > total[j]:
            i, j = j, i
        if total[j] - total[i] > 0.10:          # more than 0.05 in x
            mu = centre + (y[j] - y[i]) / (total[j] - total[i])
            ties.append((total[i] / 2, total[j] / 2, mu))
    used = np.unique(edges)
    return sorted(ties), np.concatenate([G1[used], G2[used]])


def phase(mu, kT, start):
    """Stationary state reached from a corner, with its grand potential."""
    x1, x2 = start
    for _ in range(5000):
        n1 = expit((mu - EPS + A * x1 - B * x2) / kT)
        n2 = expit((mu - EPS + A * x2 - B * x1) / kT)
        change = abs(n1 - x1) + abs(n2 - x2)
        x1, x2 = n1, n2
        if change < 1e-15:
            break
    return x1, x2, free_energy(x1, x2, kT) - mu * (x1 + x2)


def coexistence(kT, start_left, start_right, guess):
    def difference(mu):
        return phase(mu, kT, start_left)[2] - phase(mu, kT, start_right)[2]
    mu = brentq(difference, guess - 8, guess + 8, xtol=1e-12)
    left, right = phase(mu, kT, start_left), phase(mu, kT, start_right)
    return mu, (left[0] + left[1]) / 2, (right[0] + right[1]) / 2, right


EMPTY, STAGE2, FULL = (0.0, 0.0), (1.0, 0.0), (1.0, 1.0)
MU_A, MU_B = EPS - A / 2, EPS - A / 2 + B      # zero-temperature plateaus
MU_0 = (MU_A + MU_B) / 2


def both_plateaus(kT):
    return (coexistence(kT, EMPTY, STAGE2, MU_A),
            coexistence(kT, STAGE2, FULL, MU_B))


p1, p2 = both_plateaus(KT)
ties, _ = hull_plateaus(KT)
assert len(ties) == 2
for tie, p in zip(ties, (p1, p2)):
    assert abs(tie[2] - p[0]) < 0.01            # grid error of the hull
    assert abs(tie[0] - p[1]) < 0.003 and abs(tie[1] - p[2]) < 0.003

# Both interactions are needed.
ties_attractive, _ = hull_plateaus(KT, A, -B)
ties_no_inplane, _ = hull_plateaus(KT, 0.0, A + B)
assert len(ties_attractive) == 1 and len(ties_no_inplane) == 0

# Stage two is the global minimum at the central chemical potential.
for temperature in (T_ROOM, 600.0):
    kt = KB * temperature
    best = np.argmin(free_energy(G1, G2, kt) - MU_0 * (G1 + G2))
    m_star = brentq(lambda m: m - np.tanh((A + B) * m / (4 * kt)), 0.05, 1)
    assert abs(G1[best] + G2[best] - 1) < 0.02
    assert abs(abs(G1[best] - G2[best]) - m_star) < 0.02

# Forbidden band of gallery fillings for kT < a/4.
kt = 0.9 * A / 4
band_edge = 0.5 * (1 - np.sqrt(1 - 4 * kt / A))
_, fillings = hull_plateaus(kt)
assert not np.any((fillings > band_edge) & (fillings < 1 - band_edge))

# Corner interpolation identity at random fillings and potentials.
rng = np.random.default_rng(1)
for x1, x2, z in rng.random((200, 3)):
    mu = MU_0 + 200 * (z - 0.5)
    corners = sum((x1 if i else 1 - x1) * (x2 if j else 1 - x2)
                  * (free_energy(i, j, KT) - mu * (i + j))
                  for i in (0, 1) for j in (0, 1))
    rest = sum(A / 2 * y * (1 - y) + KT * entropy_term(y) for y in (x1, x2))
    assert abs(free_energy(x1, x2, KT) - mu * (x1 + x2) - corners - rest) < 1e-9


# Leading low-temperature formulas against the full coexistence solution.
def low_t(kT):
    q, r = np.exp(-A / (2 * kT)), np.exp(-B / kT)
    return kT * q * (1 - r), q, (1 - q + q * r) / 2


c1, c2 = both_plateaus(KB * 120.0)
shift, x_dilute, x_stage = low_t(KB * 120.0)
assert abs((c1[0] - MU_A) / shift - 1) < 0.01
assert abs((MU_B - c2[0]) / shift - 1) < 0.01
assert abs(c1[1] / x_dilute - 1) < 0.01
assert abs((0.5 - c1[2]) / (0.5 - x_stage) - 1) < 0.01

# Upper temperature limit of the plateaus for the weak repulsion used here,
# b = 0.2a: sign change of the quartic term.  For b above about 1.6a the
# plateaus persist beyond this temperature.
KT_ORDER = (A + B) / 4
KT_TRI = (A + B) * (3 * A - B) / (12 * A)


def quartic_numeric(kT, eta=0.005):
    xc = 0.5 - np.sqrt(0.25 - kT / (A + B))
    mu = chem_pot(xc, xc, kT)

    def omega(x, e):
        return free_energy(x + e, x - e, kT) - 2 * mu * x
    relaxed = minimize_scalar(lambda x: omega(x, eta), method="bounded",
                              bounds=(xc - 0.01, xc + 0.01),
                              options={"xatol": 1e-10}).fun
    return (relaxed - omega(xc, 0.0)) / eta**4


def quartic_formula(kT):
    p = kT / (A + B)
    return (A + B) / p**2 * ((1 - 3*p) / 6 - (A + B) * (1 - 4*p) / (8 * B))


kt = 0.97 * KT_ORDER
assert abs(quartic_numeric(kt) / quartic_formula(kt) - 1) < 0.01
kt_tri_numeric = brentq(quartic_numeric, 0.86 * KT_ORDER, 0.99 * KT_ORDER,
                        xtol=1e-6)
assert abs(kt_tri_numeric / KT_TRI - 1) < 3e-3
assert len(hull_plateaus(0.85 * KT_TRI)[0]) == 2
assert len(hull_plateaus(1.04 * KT_TRI)[0]) == 0

# Metastability limit of the dilute phase, from a numerical Hessian.
x_limit = 0.5 - np.sqrt(0.25 - KT / (A + B))
mu_limit = chem_pot(x_limit, x_limit, KT)


def hessian_eigenvalues(x, d=1e-4):
    def f(u, v):
        return free_energy(x + u, x + v, KT)
    diag = (f(d, 0) - 2 * f(0, 0) + f(-d, 0)) / d**2
    off = (f(d, d) - f(d, -d) - f(-d, d) + f(-d, -d)) / (4 * d**2)
    return np.linalg.eigvalsh([[diag, off], [off, diag]])


low, high = hessian_eigenvalues(x_limit)
assert abs(low) < 0.01 and abs(high - 2 * B) < 0.01
assert hessian_eigenvalues(0.9 * x_limit)[0] > 1


# In-plane fluctuations: triangular layer, nearest-neighbour attraction a/6.
def scaled_gap(K, width):
    codes = np.arange(2**width)
    s = 2.0 * ((codes[:, None] >> np.arange(width)) & 1) - 1
    row = np.sum(s * np.roll(s, 1, axis=1), axis=1)
    between = s @ (s + np.roll(s, 1, axis=1)).T
    ev = np.abs(np.linalg.eigvals(np.exp(K * (row[:, None] + between))))
    ev = np.sort(ev)[::-1]
    return width * np.log(ev[0] / ev[1])


bond = A / 6
K_strip = brentq(lambda K: scaled_gap(K, 6) - scaled_gap(K, 5), 0.2, 0.35,
                 xtol=1e-7)
t_layer_strip = bond / (4 * K_strip) / KB
t_layer = bond / np.log(3) / KB
assert abs(t_layer_strip / t_layer - 1) < 0.01


# Farther galleries: ground states of all periodic 12-gallery stacks.
def stage_windows(c, n=12):
    codes = np.arange(2**n)
    occ = (codes[:, None] >> np.arange(n)) & 1
    energy = (B / 2 * np.sum(occ * np.roll(occ, 1, axis=1), axis=1)
              + c * np.sum(occ * np.roll(occ, 2, axis=1), axis=1))
    count = occ.sum(axis=1)
    e = np.array([energy[count == k].min() for k in range(n + 1)])
    windows = {}
    for k in range(1, n):
        upper = min((e[m] - e[k]) / (m - k) for m in range(k + 1, n + 1))
        lower = max((e[k] - e[m]) / (k - m) for m in range(k))
        if upper - lower > 1e-9:
            windows[k] = upper - lower
    return windows


C2 = 2.0
near_only, with_second = stage_windows(0.0), stage_windows(C2)
assert list(near_only) == [6] and abs(near_only[6] - B) < 1e-9
assert list(with_second) == [4, 6, 8]
assert abs(with_second[4] - 3 * C2) < 1e-9
assert abs(with_second[8] - 3 * C2) < 1e-9
assert abs(with_second[6] - (B - 4 * C2)) < 1e-9

# Gravimetric capacity of LiC6 per gram of carbon.
CARBON_MASS = 12.011                            # g/mol
capacity = const.N_A * const.e / (6 * CARBON_MASS) / 3.6
shift, x_dilute, x_stage = low_t(KT)


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Site energy eps", EPS, "meV", 0)
show("In-plane attraction a", A, "meV", 0)
show("Gallery repulsion b", B, "meV", 0)
show("Temperature", T_ROOM, "K")
show("Thermal energy kT", KT, "meV")
show("T=0 first plateau", -MU_A, "mV", 1)
show("T=0 second plateau", -MU_B, "mV", 1)
show("First plateau voltage", -p1[0], "mV")
show("Second plateau voltage", -p2[0], "mV")
show("Plateau separation", p2[0] - p1[0], "mV")
show("First plateau starts at x", p1[1], "", 4)
show("First plateau ends at x", p1[2], "", 4)
show("Second plateau starts at x", p2[1], "", 4)
show("Second plateau ends at x", p2[2], "", 4)
show("Stage two at first plateau, fuller gallery", p1[3][0], "", 4)
show("Stage two at first plateau, emptier gallery", p1[3][1], "", 4)
show("q = exp(-a/2kT)", x_dilute, "", 4)
show("r = exp(-b/kT)", np.exp(-B / KT), "", 4)
show("Leading-order plateau shift", shift, "meV", 3)
show("Full plateau shift", p1[0] - MU_A, "meV", 3)
show("Leading-order stage-two edge x", x_stage, "", 4)
show("Full capacity of LiC6 per gram C", capacity, "mAh/g", 1)
show("Capacity on first plateau", (p1[2] - p1[1]) * capacity, "mAh/g", 1)
show("Capacity on second plateau", (p2[2] - p2[1]) * capacity, "mAh/g", 1)
for temperature in (253.15, 333.15):
    w1, w2 = both_plateaus(KB * temperature)
    show(f"Separation at {temperature} K", w2[0] - w1[0], "mV")
    show(f"First plateau start x at {temperature} K", w1[1], "", 4)
show("Sufficient limit a/4k for jumps", A / 4 / KB, "K", 0)
show("Tricritical temperature, formula", KT_TRI / KB, "K", 1)
show("Tricritical temperature, numerical", kt_tri_numeric / KB, "K", 1)
show("Stage-two ordering limit at x=1/2", KT_ORDER / KB, "K", 1)
print("Plateaus found by hull, b > 0:", len(ties))
print("Plateaus found by hull, b = -40 meV:", len(ties_attractive))
print("Plateaus found by hull, a = 0, b = 240 meV:", len(ties_no_inplane))
show("Dilute phase metastable up to x", x_limit, "", 4)
show("Voltage at that limit", -mu_limit, "mV", 1)
show("Largest overshoot below first plateau", mu_limit - p1[0], "mV", 1)
show("Nearest-neighbour bond a/6", bond, "meV", 1)
show("Triangular-layer critical temperature", t_layer, "K", 1)
show("Same from strips of width 5 and 6", t_layer_strip, "K", 1)
show("Ratio to mean-field layer value", t_layer / (A / 4 / KB), "", 3)
show("Trial second-neighbour repulsion c", C2, "meV", 1)
show("Window at x=1/3 with c", with_second[4], "mV", 1)
show("Window at x=1/2 with c", with_second[6], "mV", 1)
show("Window at x=2/3 with c", with_second[8], "mV", 1)
print("ALL CHECKS PASSED")
```

Printed output:

```
Site energy eps: -20 meV
In-plane attraction a: 200 meV
Gallery repulsion b: 40 meV
Temperature: 298.15 K
Thermal energy kT: 25.69 meV
T=0 first plateau: 120.0 mV
T=0 second plateau: 80.0 mV
First plateau voltage: 119.54 mV
Second plateau voltage: 80.46 mV
Plateau separation: 39.08 mV
First plateau starts at x: 0.0235
First plateau ends at x: 0.4905
Second plateau starts at x: 0.5095
Second plateau ends at x: 0.9765
Stage two at first plateau, fuller gallery: 0.9763
Stage two at first plateau, emptier gallery: 0.0047
q = exp(-a/2kT): 0.0204
r = exp(-b/kT): 0.2108
Leading-order plateau shift: 0.414 meV
Full plateau shift: 0.458 meV
Leading-order stage-two edge x: 0.4919
Full capacity of LiC6 per gram C: 371.9 mAh/g
Capacity on first plateau: 173.7 mAh/g
Capacity on second plateau: 173.7 mAh/g
Separation at 253.15 K: 39.60 mV
First plateau start x at 253.15 K: 0.0111
Separation at 333.15 K: 38.46 mV
First plateau start x at 333.15 K: 0.0374
Sufficient limit a/4k for jumps: 580 K
Tricritical temperature, formula: 649.9 K
Tricritical temperature, numerical: 649.8 K
Stage-two ordering limit at x=1/2: 696.3 K
Plateaus found by hull, b > 0: 2
Plateaus found by hull, b = -40 meV: 1
Plateaus found by hull, a = 0, b = 240 meV: 0
Dilute phase metastable up to x: 0.1219
Voltage at that limit: 90.2 mV
Largest overshoot below first plateau: 29.3 mV
Nearest-neighbour bond a/6: 33.3 meV
Triangular-layer critical temperature: 352.1 K
Same from strips of width 5 and 6: 352.2 K
Ratio to mean-field layer value: 0.607
Trial second-neighbour repulsion c: 2.0 meV
Window at x=1/3 with c: 6.0 mV
Window at x=1/2 with c: 32.0 mV
Window at x=2/3 with c: 6.0 mV
ALL CHECKS PASSED
```
